# Larmor's theorem and the Lorentz triplet of singlet spectral lines: a numerical check

```python
"""
Larmor's theorem and the Lorentz triplet, tested on a two-electron atom.

Result under test, in Hartree atomic units with the field B along z:
    exp(-i H_B t) = exp(-i (B/2) t L_z) exp(-i (H_0 + D) t)
    H_B : Hamiltonian with kinetic energy sum (p + A)^2 / 2, A = B x r / 2
    H_0 : field-free Hamiltonian; L_z : total orbital angular momentum
    D   : diamagnetic term (B^2/8) sum (x^2 + y^2)
Without D, the field only rotates the free motion at B/2 (eB/2m in SI), and
a singlet line w0 splits into w0 - B/2, w0, w0 + B/2.
Helium singlets are computed by full CI in a small Gaussian basis.
"""
import numpy as np
from scipy import constants as const
from scipy import sparse
from scipy.linalg import eigh, expm
from pyscf import gto

# ---------- one-electron basis and quadrature grid ----------
shells = [[0, [0.10 * 3.2**k, 1.0]] for k in range(7)]
shells += [[1, [0.02 * 2.7**k, 1.0]] for k in range(4)]
shells += [[2, [0.007 * 2.6**k, 1.0]] for k in range(3)]
atom = gto.M(atom="He 0 0 0", basis={"He": shells}, verbose=0)

log_step = 0.1
radius = np.exp(np.arange(-11.0, 5.0 + log_step / 2, log_step))
cos_nodes, cos_weights = np.polynomial.legendre.leggauss(8)
azimuths = 2 * np.pi * np.arange(12) / 12
rr, cc, ff = np.meshgrid(radius, cos_nodes, azimuths, indexing="ij")
ss = np.sqrt(1 - cc**2)
points = np.column_stack([(rr * ss * np.cos(ff)).ravel(),
                          (rr * ss * np.sin(ff)).ravel(),
                          (rr * cc).ravel()])
weight = (rr**3 * log_step * cos_weights[None, :, None]
          * 2 * np.pi / 12).reshape(-1, 1)
x, y = points[:, :1], points[:, 1:2]
chi, chi_x, chi_y, chi_z = atom.eval_gto("GTOval_sph_deriv1", points)


def kinetic_from_definition(field):
    """Matrix of (p + A)^2 / 2, integrated as <pi a | pi b> / 2."""
    pi_parts = [-1j * chi_x - 0.5 * field * y * chi,
                -1j * chi_y + 0.5 * field * x * chi,
                -1j * chi_z]
    return 0.5 * sum(part.conj().T @ (weight * part) for part in pi_parts)


lz_raw = chi.T @ (weight * (-1j) * (x * chi_y - y * chi_x))
rho2_raw = chi.T @ (weight * (x**2 + y**2) * chi)
kinetic_free = kinetic_from_definition(0.0)
assert np.abs(kinetic_free - atom.intor("int1e_kin")).max() < 1e-7

# Expansion of the kinetic energy, at a field where every term matters.
test_field = 0.3
expanded = (kinetic_free + test_field / 2 * lz_raw
            + test_field**2 / 8 * rho2_raw)
expansion_error = np.abs(kinetic_from_definition(test_field) - expanded).max()
assert expansion_error < 1e-7

# ---------- two-electron singlet space (symmetric in space) ----------
s_val, s_vec = eigh(atom.intor("int1e_ovlp"))
ortho = s_vec @ np.diag(s_val**-0.5) @ s_vec.T
n_orb = len(s_val)
pairs = [(i, j) for i in range(n_orb) for j in range(i, n_orb)]
rows, cols, vals = [], [], []
for col, (i, j) in enumerate(pairs):
    if i == j:
        rows.append(i * n_orb + i)
        cols.append(col)
        vals.append(1.0)
    else:
        rows += [i * n_orb + j, j * n_orb + i]
        cols += [col, col]
        vals += [np.sqrt(0.5)] * 2
to_product = sparse.csr_matrix((vals, (rows, cols)),
                               shape=(n_orb**2, len(pairs)))
identity = sparse.identity(n_orb)


def two_electron(one_body_raw):
    """Sum over both electrons of a one-body operator, singlet space."""
    one = sparse.csr_matrix(ortho @ one_body_raw @ ortho)
    total = sparse.kron(one, identity) + sparse.kron(identity, one)
    return (to_product.T @ total @ to_product).toarray()


eri = atom.intor("int2e", aosym="s1").reshape([n_orb] * 4)
for _ in range(4):
    eri = np.tensordot(eri, ortho, axes=(0, 0))
repulsion = eri.transpose(0, 2, 1, 3).reshape(n_orb**2, n_orb**2)
repulsion = to_product.T @ (repulsion @ to_product)
nuclear = atom.intor("int1e_nuc")


def hamiltonian(field):
    return two_electron(kinetic_from_definition(field) + nuclear) + repulsion


h_free = hamiltonian(0.0).real
l_z = two_electron(lz_raw)
rho2 = two_electron(rho2_raw)
position = [two_electron(part) for part in atom.intor("int1e_r")]
assert np.abs(h_free @ l_z - l_z @ h_free).max() < 1e-6
assert np.abs(rho2 @ l_z - l_z @ rho2).max() < 1e-6

energy_free, states_free = eigh(h_free)
blocks = np.split(np.arange(len(energy_free)),
                  np.where(np.diff(energy_free) > 1e-7)[0] + 1)
p_index = next(b for b in blocks if len(b) == 3)
d_index = next(b for b in blocks if len(b) == 5)
p_space, d_space = states_free[:, p_index], states_free[:, d_index]
# L^2 is isotropic: the sum of M^2 over a level is L(L+1)(2L+1)/3.
m2_p = np.linalg.norm(l_z @ p_space)**2
m2_d = np.linalg.norm(l_z @ d_space)**2
assert abs(m2_p - 2) < 1e-6 and abs(m2_d - 10) < 1e-6
line_free = energy_free[d_index].mean() - energy_free[p_index].mean()
assert line_free > 0

# ---------- spectrum in the field ----------


def members(states, subspace):
    overlap = np.sum(np.abs(subspace.T @ states)**2, axis=0)
    chosen = np.sort(np.argsort(overlap)[-subspace.shape[1]:])
    assert overlap[chosen].min() > 0.99
    return chosen


def spectrum(energies, states):
    low, up = members(states, p_space), members(states, d_space)
    freq = energies[up][None, :] - energies[low][:, None]
    amp = [states[:, low].conj().T @ r @ states[:, up] for r in position]
    return freq, amp


fields = [1e-4, 5e-5]
solutions = [eigh(hamiltonian(b)) for b in fields]
residues = []
for field, (energies, states) in zip(fields, solutions):
    freq, amp = spectrum(energies, states)
    strength = sum(np.abs(a)**2 for a in amp)
    allowed = strength > 1e-5 * strength.max()
    order = np.rint((freq - line_free) / (field / 2)).astype(int)
    assert allowed.sum() == 9
    assert set(order[allowed]) == {-1, 0, 1}
    residues.append(np.abs(freq - line_free - order * field / 2)
                    [allowed].max())
    if field == fields[0]:
        groups = [allowed & (order == q) for q in (-1, 0, 1)]
        counts = [int(g.sum()) for g in groups]
        mean_shift = [(freq[g] - line_free).mean() for g in groups]
        ax, ay, az = amp
        across = np.array([(np.abs(ay[g])**2 + np.abs(az[g])**2).sum()
                           for g in groups])
        along = np.array([(np.abs(ax[g])**2 + np.abs(ay[g])**2).sum()
                          for g in groups])
        middle_z = (np.abs(az[groups[1]])**2).sum() / across[1]
        outer_z = max((np.abs(az[g])**2).sum()
                      for g in (groups[0], groups[2])) / across[0]
        # The real vector Re[(ax, ay) exp(-i w t)] turns counterclockwise
        # if ay = i ax, and clockwise if ay = -i ax.
        high, low_line = groups[2], groups[0]
        wrong_high = (np.abs(ax[high] + 1j * ay[high])**2).sum()
        wrong_low = (np.abs(ax[low_line] - 1j * ay[low_line])**2).sum()
        assert max(wrong_high, wrong_low) < 1e-6 * along[2]
residue_ratio = residues[0] / residues[1]
assert abs(residue_ratio - 4) < 0.1
assert residues[0] < 0.02 * fields[0] / 2
assert np.allclose(across / across[0], [1, 2, 1], atol=5e-3)
assert np.allclose(along / along[0], [1, 0, 1], atol=5e-3)
assert abs(middle_z - 1) < 1e-6 and outer_z < 1e-6

# ---------- motion in the field against rotated free motion ----------


def evolve(solution, psi, time):
    energies, states = solution
    return states @ (np.exp(-1j * energies * time)
                     * (states.conj().T @ psi))


lz_one = ortho @ lz_raw @ ortho


def rotate(psi, angle):
    """exp(-i angle L_z) applied to a two-electron state."""
    turn = expm(-1j * angle * lz_one)
    table = (to_product @ psi).reshape(n_orb, n_orb)
    return to_product.T @ (turn @ table @ turn.T).ravel()


def unit(vector):
    return vector / np.linalg.norm(vector)


ground = states_free[:, 0]
p_x = unit(p_space @ (p_space.T @ (position[0] @ ground)))
p_y = unit(p_space @ (p_space.T @ (position[1] @ ground)))
if p_x @ position[0] @ ground * (p_y @ position[1] @ ground) < 0:
    p_y = -p_y
d_xy = unit(d_space @ (d_space.T @ (position[0] @ p_x - position[1] @ p_y)))
start = (p_x + d_xy) / np.sqrt(2)
free_solution = (energy_free, states_free)
period = 2 * np.pi / line_free

errors, bounds, times = [], [], []
for field, solution in zip(fields, solutions):
    time = round(np.pi / field / period) * period
    moved = evolve(solution, start, time)
    free = evolve(free_solution, start, time)
    errors.append(np.linalg.norm(moved - rotate(free, field / 2 * time)))
    # P and D parts have opposite parity, so this norm is constant in time.
    bounds.append(time * field**2 / 8 * np.linalg.norm(rho2 @ start))
    times.append(time)
    if field == fields[0]:
        mean_x, mean_y = [np.vdot(moved, r @ moved).real
                          for r in position[:2]]
        dipole_angle = np.degrees(np.arctan2(mean_y, mean_x))
        larmor_angle = np.degrees(field / 2 * time)
        no_turn = np.linalg.norm(moved - free)
        wrong_sense = np.linalg.norm(
            moved - rotate(free, -field / 2 * time))
        cyclotron = np.linalg.norm(moved - rotate(free, field * time))
assert all(e <= b * (1 + 1e-4) for e, b in zip(errors, bounds))
assert abs(errors[0] / errors[1] - 2) < 0.05
assert min(no_turn, wrong_sense, cyclotron) > 50 * errors[0]
assert abs(dipole_angle - larmor_angle) < 0.05

# Exact factorization, in a field where D is far from negligible.
strong, strong_time = 0.05, 100.0
exact = evolve(eigh(hamiltonian(strong)), start, strong_time)
with_d = evolve(eigh(h_free + strong**2 / 8 * rho2), start, strong_time)
without_d = evolve(free_solution, start, strong_time)
strong_angle = strong / 2 * strong_time
exact_error = np.linalg.norm(exact - rotate(with_d, strong_angle))
dropped_error = np.linalg.norm(exact - rotate(without_d, strong_angle))
assert exact_error < 1e-6
assert dropped_error > 0.1

# ---------- cadmium line in SI units ----------
b_tesla, wavelength = 1.0, 643.8e-9
omega_larmor = const.e * b_tesla / (2 * const.m_e)
delta_nu = omega_larmor / (2 * np.pi)
nu_line = const.c / wavelength
triplet = [const.c / (nu_line + q * delta_nu) for q in (1, 0, -1)]
delta_lambda = wavelength**2 * delta_nu / const.c
assert abs((triplet[2] - triplet[0]) / 2 / delta_lambda - 1) < 1e-6

b_unit = const.physical_constants["atomic unit of mag. flux density"][0]
t_unit = const.physical_constants["atomic unit of time"][0]
hartree = const.physical_constants["Hartree energy"][0]
b_atomic = b_tesla / b_unit
assert abs(b_atomic / 2 / t_unit / omega_larmor - 1) < 1e-7
rho2_d = np.linalg.eigvalsh(d_space.T @ rho2 @ d_space).max()
dia_shift = b_atomic**2 / 8 * rho2_d
he_wavelength = const.h * const.c / (line_free * hartree)

print("HELIUM, full CI in a small Gaussian basis")
print(f"orbitals: {n_orb}; singlet pair functions: {len(pairs)}")
print(f"singlet P energy: {energy_free[p_index].mean():.5f} hartree")
print(f"singlet D energy: {energy_free[d_index].mean():.5f} hartree")
print(f"D-P line: {line_free:.5f} hartree")
print(f"D-P line wavelength: {he_wavelength * 1e9:.1f} nm")
print(f"kinetic expansion, largest error: {expansion_error:.1e} hartree")
print("SPECTRUM IN THE FIELD")
print(f"field: {fields[0]:.1e} a.u. = {fields[0] * b_unit:.2f} T")
print(f"Larmor frequency B/2: {fields[0] / 2:.3e} a.u.")
print("components in low, middle, high line:", *counts)
print("mean shifts (1e-5 hartree):",
      *[f"{s * 1e5:.3f}" for s in mean_shift])
print("intensities across B (relative):",
      *[f"{v:.3f}" for v in across / across[0]])
print("intensities along B (relative):",
      *[f"{v:.3f}" for v in along / along[0]])
print(f"largest residue, full field: {residues[0]:.3e} hartree")
print(f"largest residue, half field: {residues[1]:.3e} hartree")
print(f"ratio of residues: {residue_ratio:.3f}")
print("MOTION THROUGH ABOUT A QUARTER TURN")
print(f"time, full field: {times[0]:.1f} a.u.")
print(f"predicted Larmor angle: {larmor_angle:.3f} degrees")
print(f"angle of mean displacement: {dipole_angle:.3f} degrees")
print(f"state error, full field: {errors[0]:.3e}")
print(f"bound on it: {bounds[0]:.3e}")
print(f"state error, half field: {errors[1]:.3e}")
print(f"bound on it: {bounds[1]:.3e}")
print(f"error with no rotation: {no_turn:.3f}")
print(f"error with wrong sense: {wrong_sense:.3f}")
print(f"error with cyclotron rate: {cyclotron:.3f}")
print("STRONG FIELD")
print(f"field: {strong:.2f} a.u.; time: {strong_time:.0f} a.u.")
print(f"state error with D kept: {exact_error:.1e}")
print(f"state error with D dropped: {dropped_error:.3f}")
print("CADMIUM LINE (air wavelength used as the vacuum value)")
print(f"field: {b_tesla:.1f} T; wavelength: {wavelength * 1e9:.1f} nm")
print(f"Larmor angular frequency: {omega_larmor:.4e} rad/s")
print(f"frequency shift: {delta_nu / 1e9:.3f} GHz")
print(f"line frequency: {nu_line / 1e12:.2f} THz")
print(f"wavelength shift: {delta_lambda * 1e12:.2f} pm")
print("triplet wavelengths (nm):",
      *[f"{v * 1e9:.4f}" for v in triplet])
print(f"wavelength / shift: {wavelength / delta_lambda:.0f}")
print("DIAMAGNETIC SCALE AT THE SAME FIELD, helium D level, small basis")
print(f"largest mean x^2+y^2: {rho2_d:.1f} bohr^2")
print(f"diamagnetic shift: {dia_shift:.2e} hartree")
print(f"shift / Larmor energy: {dia_shift / (b_atomic / 2):.2e}")
print("success")
```

Running it gives:

```
HELIUM, full CI in a small Gaussian basis
orbitals: 34; singlet pair functions: 595
singlet P energy: -2.12189 hartree
singlet D energy: -2.05460 hartree
D-P line: 0.06729 hartree
D-P line wavelength: 677.1 nm
kinetic expansion, largest error: 2.8e-14 hartree
SPECTRUM IN THE FIELD
field: 1.0e-04 a.u. = 23.51 T
Larmor frequency B/2: 5.000e-05 a.u.
components in low, middle, high line: 3 3 3
mean shifts (1e-5 hartree): -4.992 0.006 5.008
intensities across B (relative): 1.000 2.000 1.000
intensities along B (relative): 1.000 0.000 1.000
largest residue, full field: 1.063e-07 hartree
largest residue, half field: 2.658e-08 hartree
ratio of residues: 4.000
MOTION THROUGH ABOUT A QUARTER TURN
time, full field: 31372.2 a.u.
predicted Larmor angle: 89.875 degrees
angle of mean displacement: 89.875 degrees
state error, full field: 3.148e-03
bound on it: 3.967e-03
state error, half field: 1.576e-03
bound on it: 1.987e-03
error with no rotation: 1.731
error with wrong sense: 1.414
error with cyclotron rate: 1.731
STRONG FIELD
field: 0.05 a.u.; time: 100 a.u.
state error with D kept: 3.7e-12
state error with D dropped: 1.431
CADMIUM LINE (air wavelength used as the vacuum value)
field: 1.0 T; wavelength: 643.8 nm
Larmor angular frequency: 8.7941e+10 rad/s
frequency shift: 13.996 GHz
line frequency: 465.66 THz
wavelength shift: 19.35 pm
triplet wavelengths (nm): 643.7807 643.8000 643.8194
wavelength / shift: 33270
DIAMAGNETIC SCALE AT THE SAME FIELD, helium D level, small basis
largest mean x^2+y^2: 110.6 bohr^2
diamagnetic shift: 2.50e-10 hartree
shift / Larmor energy: 1.18e-04
success
```
